# The oxygen chemical-potential window of hafnia, with and without a suboxide

**Question**

I am working on oxygen vacancies in hafnia capacitors and need the range of oxygen chemical potential in which HfO2 is stable. My notes give a formation enthalpy near $-11.9$ eV per formula unit and then state a window of 5.9 eV between O2 gas and Hf metal. I suspect a division by two, but I can't justify it, since hafnium has a chemical potential too.

The next exercise says that any stable suboxide narrows the window. I find the opposite. I invented a suboxide Hf2O with formation enthalpy $-6.25$ eV per Hf2O. That is $-6.25$ eV per oxygen atom, while HfO2 has only $-5.95$ eV per oxygen atom. So the oxygen potential can now go down to $-6.25$ eV before metal appears, and the window seems to have grown by 0.30 eV. What is wrong? And does any of this matter for a real film, which is annealed hot and under low oxygen pressure?

**Answer**

Your $-6.25$ eV is a real phase boundary, but HfO2 takes no part in it. It separates Hf metal from Hf2O. The window you want ends where HfO2 first gives way to something else, and that happens at a higher oxygen potential.

**Conventions and the plain window**

Let $m$ be the oxygen chemical potential per O atom, counted from half an O2 molecule, and $h$ the hafnium chemical potential per atom, counted from Hf metal. With these zeros, formation enthalpies can be used directly. Write $H_2=-11.9$ eV for HfO2 per formula unit. For now I use enthalpies alone; temperature and gas pressure come later. I also assume equilibrium, phases of fixed composition, and no stable oxide richer in oxygen than HfO2.

If HfO2 is in equilibrium with its surroundings, taking one Hf and two O atoms from them to make a formula unit neither gains nor costs energy:

$$h+2m=H_2 .\qquad (1)$$

The two potentials are therefore not independent. Once $m$ is chosen, $h=H_2-2m$ follows.

A competing phase must not form. O2 gas forms if oxygen atoms lower their energy by leaving as molecules, that is, if $m>0$. Metal forms if $h>0$. Stability of HfO2 thus requires

$$m\le 0,\qquad h\le 0 .$$

Insert (1) into the second condition:

$$H_2-2m\le 0\quad\Rightarrow\quad 2m\ge H_2\quad\Rightarrow\quad m\ge \frac{H_2}{2}.$$

The factor of two is the number of oxygen atoms per hafnium atom. The result is

$$\frac{H_2}{2}\le m\le 0,\qquad W=-\frac{H_2}{2}=\frac{11.9\ \text{eV}}{2}=5.95\ \text{eV}.\qquad (2)$$

Any $m$ in this interval, together with its $h$ from (1), meets both conditions, so the whole interval is allowed. At the upper edge $m=0$ and $h=-11.9$ eV: all the formation energy is charged to hafnium. At the lower edge $h=0$ and $m=-5.95$ eV: all of it is charged to oxygen.

As for 5.9 against 5.95, an input of $-11.9$ eV stands for anything between $-11.85$ and $-11.95$ eV, so the width lies between 5.925 and 5.975 eV. A value of slightly smaller magnitude than 11.9 eV, halved before rounding, gives 5.9 eV. I keep 5.95 eV below so that the arithmetic can be followed.

**Adding a suboxide**

Let the suboxide be HfO$_x$ with $0<x<2$, and let $H_x$ be its formation enthalpy per Hf atom. Your Hf2O has $x=1/2$ and $H_x=-6.25/2=-3.125$ eV.

Making one unit of HfO$_x$ from the surroundings changes the energy by $H_x-h-xm$. The suboxide stays away if this is not negative:

$$h+xm\le H_x .\qquad (3)$$

HfO2 must still satisfy (1). Replace $h$ in (3) by $H_2-2m$:

$$H_2-2m+xm\le H_x\quad\Rightarrow\quad H_2-H_x\le (2-x)\,m .$$

Since $x<2$, the factor $2-x$ is positive, and dividing by it keeps the direction of the inequality:

$$m\ge\frac{H_2-H_x}{2-x}.\qquad (4)$$

So the suboxide imposes a lower bound on $m$, just as the metal does. Both must hold, and the higher one is the edge. Adding a competitor can never widen the window, because it adds a condition and removes none.

What remains is to show that (4) is the higher bound whenever the suboxide is stable. Stable must at least mean that it does not split into metal and HfO2. The balanced reaction for one Hf atom is

$$\left(1-\frac x2\right)\text{Hf}+\frac x2\,\text{HfO}_2\;\rightarrow\;\text{HfO}_x .\qquad (5)$$

The left side has $1-x/2+x/2=1$ hafnium atom and $2\cdot x/2=x$ oxygen atoms, as it should. Its enthalpy is $xH_2/2$, since the metal contributes zero. Define the energy released by (5) as

$$d=\frac{x}{2}H_2-H_x .\qquad (6)$$

This is the depth of the suboxide below the straight tie line joining Hf and HfO2 in a plot of enthalpy per Hf atom against oxygen content. Stability against splitting means $d>0$. From (6), $H_x=xH_2/2-d$. Put this into (4):

$$\frac{H_2-H_x}{2-x}=\frac{H_2-\frac x2H_2+d}{2-x}=\frac{\frac{2-x}{2}H_2+d}{2-x}=\frac{H_2}{2}+\frac{d}{2-x}.\qquad (7)$$

The lower edge rises by $d/(2-x)$, and the width becomes

$$W'=W-\frac{d}{2-x}.\qquad (8)$$

For $d>0$ this is smaller than $W$, which is the claim. For $d<0$ the bound (4) lies below the metal bound and changes nothing. For $d=0$ the two bounds coincide.

**Your numbers**

The tie line at $x=1/2$ lies at $\tfrac14(-11.9)=-2.975$ eV per Hf. Your suboxide lies at $-3.125$ eV, so

$$d=-2.975+3.125=0.150\ \text{eV per Hf},\qquad \frac{d}{2-x}=\frac{0.150}{1.5}=0.100\ \text{eV}.$$

The lower edge moves from $-5.950$ to $-5.850$ eV, and the window shrinks from 5.95 to 5.85 eV. At the new edge (1) gives $h=-11.9+2(5.850)=-0.200$ eV. This is negative, so HfO2 is no longer in contact with stable metal there. It meets the suboxide first.

Now your $-6.25$ eV can be placed. Metal and suboxide coexist when $h=0$ and (3) is an equality, so $m=H_x/x$. By (6),

$$\frac{H_x}{x}=\frac{H_2}{2}-\frac dx=-5.95-\frac{0.150}{0.5}=-6.25\ \text{eV}.$$

Going down in oxygen potential, you therefore meet three regions:

- HfO2 from 0 to $-5.85$ eV,
- Hf2O from $-5.85$ to $-6.25$ eV,
- Hf metal below $-6.25$ eV.

The suboxide occupies 0.40 eV. It takes 0.10 eV from HfO2 and 0.30 eV from the metal. You found the 0.30 eV and credited it to HfO2. Binding oxygen more strongly per oxygen atom delays the appearance of metal, but it also lets the suboxide displace HfO2 earlier.

**The same result from a closed box**

Imagine a box with one Hf atom and $r$ oxygen atoms, and let $E(r)$ be its lowest energy over all mixtures of phases. The oxygen potential is the slope $dE/dr$, the energy change per added oxygen atom. Without a suboxide, $E$ runs straight from 0 at $r=0$ to $H_2$ at $r=2$, with slope $H_2/2$. Beyond $r=2$ the extra oxygen becomes gas and the slope is zero. The jump in slope at $r=2$ is the window.

A stable suboxide pulls the line down at $r=x$. The first part becomes steeper, with slope $H_x/x$. The second part starts lower but must reach the same end point, so it descends less steeply, with slope $(H_2-H_x)/(2-x)$. The jump at $r=2$ is smaller, and that is the narrowing.

This picture also gives an independent test, since minimizing the energy of the box needs none of the inequalities above. I did that for 60 random sets of suboxides with $x$ between 0.1 and 1.8 and $d$ between $-0.3$ and $0.3$ eV, 40 sets with one suboxide and 20 with three. The slope just below $r=2$ agreed with the predicted edge to within $10^{-12}$ eV. Of the 40 single suboxides, 21 were stable and 19 were not; the edge rose for each stable one and for none of the others.

**Several suboxides, and the limit of the argument**

With several suboxides, each supplies its own bound (7), and the edge is set by the largest $d/(2-x)$. One stable suboxide is enough to narrow the window. A second one narrows it further if its $d/(2-x)$ is larger than the first. The deepest phase need not be the decisive one, because a phase close to HfO2 in composition has a small denominator. For the same reason, an error in a calculated $d$ enters the edge multiplied by $1/(2-x)$: by little more than one half for a phase close to the metal, but by five for $x=1.8$.

If oxygen dissolves in the metal over a continuous range of compositions, treat each composition as a phase with its own $d(x)$. The edge then rises by the largest value of $d(x)/(2-x)$ over that range.

The formula cannot be used for arbitrarily large $d$. The width (8) reaches zero when

$$d=W(2-x),\qquad\text{equivalently}\qquad H_x=H_2 ,$$

where the second form follows from (4) with the edge at $m=0$. Then HfO2 can release O2 and turn into the suboxide at no cost; for still larger $d$ it does so spontaneously and has no window at all. For $x=1/2$ this needs $d=5.95\times1.5=8.925$ eV per Hf, far from your 0.150 eV.

**What it means for vacancies**

To make a neutral oxygen vacancy, you remove one O atom from HfO2 and hand it to the surroundings, where its energy is $m$. The formation energy is

$$E_V=E_0+m ,$$

with $E_0$ the value in the oxygen-rich limit $m=0$. I take $E_0=6.4$ eV as a rough figure. At the Hf edge this gives $6.40-5.95=0.45$ eV, and at the suboxide edge $6.40-5.85=0.55$ eV. In equilibrium, and with nothing more oxidizing than the reference O2 gas, the window is thus the range over which the surroundings can tune the vacancy energy, and a suboxide removes its most oxygen-poor end.

For dilute vacancies that don't interact, the site fraction is close to $\exp(-E_V/kT)$. The two edges therefore differ by the factor

$$\exp\left(-\frac{0.100\ \text{eV}}{k\cdot 873\ \text{K}}\right)=0.265$$

at an anneal temperature of 873 K. In this model, a shift of less than two percent of the window cuts the largest equilibrium vacancy concentration to about a quarter. The ratio is more trustworthy than the concentration itself, because $E_0$ cancels from it. The fraction at the Hf edge, about $2.5\times10^{-3}$, depends exponentially on the rough $E_0$. It also requires $E_0$ and $H_2$ to use the same energy for O2. The PBE functional overbinds O2 by about 0.5 eV per atom, so a PBE value of $E_0$ must not be added to an experimental $H_2/2$. If 6.4 eV were such a value and this were its only error, the vacancy energy at the Hf edge would be near 0.95 eV and the fraction near $3\times10^{-6}$.

A charged vacancy has a further term for the electrons exchanged with their reservoir. The oxygen term remains $m$, since one O atom is still removed, so at a fixed Fermi level the shift is the same. If the charged vacancies themselves help to set the Fermi level, it moves with $m$, and the factor of 0.265 no longer applies.

**Temperature and oxygen pressure**

At temperature $T$, replace the enthalpies by Gibbs energies $G_2$ and $G_x$, and count the oxygen potential from half an O2 molecule at the same $T$ and 1 bar. Call it $m_T$. No step of the algebra changes, so

$$\frac{G_2}{2}+\frac{d_G}{2-x}\le m_T\le 0,\qquad d_G=\frac x2G_2-G_x ,$$

with 1 bar of O2 at the upper edge. That edge is a choice of pressure and not a stability limit of HfO2: 100 bar of O2 at 873 K gives $m_T=+0.17$ eV, and ozone lies higher still. Forming the solid oxide consumes a gas with high entropy, so $G_2$ is less negative than $H_2$. I estimated this by treating O2 as an ideal gas and the solids in the Debye model, with rough effective Debye temperatures of 200 K for Hf and 550 K for HfO2. Without a suboxide, the widths are:

- 5.95 eV from the enthalpy alone,
- 5.60 eV at 358 K, a warm operating temperature,
- 5.12 eV at 873 K.

The second decimal is kept only so that differences can be followed: changing the rough Debye temperature of HfO2 by 10% moves the 873 K width by about 0.03 eV. At the anneal the loss is 0.83 eV relative to the enthalpy width, about eight times your suboxide shift. Leaving out the thermal terms of the solids would give 4.96 eV instead of 5.12 eV, so even they matter more than the suboxide here. If you quote a window, say whether it is an enthalpy window or one at a stated temperature and pressure.

The suboxide shift is less sensitive. Reaction (5) contains no gas, so the gas entropy cancels from $d_G$. With $d_G$ held at 0.150 eV, the 873 K window goes from 5.12 to 5.02 eV. The depth can still change through the solids. If the oxygen in Hf2O became fully disordered over one interstitial site per Hf, half of them filled, and this cost no energy, the entropy would be $k\ln2$ per Hf. That adds 0.052 eV to $d_G$ at 873 K and raises the edge by a further $0.052/1.5=0.035$ eV. This is the upper limit for that configurational term at the fixed composition $x=1/2$. A disordered phase can also change its composition, and then the largest $d(x)/(2-x)$ decides. If oxygen atoms bound by $-6.25$ eV each did not interact, the sites would fill to $x\approx1$ and the edge would rise by 0.30 eV in total. I have not estimated the vibrational part of $d_G$.

Don't insert $-5.12$ eV into $E_0+m$ with $E_0=6.4$ eV. Changing the oxygen reference changes $E_0$ and $m$ by opposite amounts, and the gas entropy drops out of their sum. At the Hf edge the removed oxygen is effectively taken up by metal, not released as gas. The 0.45 eV therefore needs no correction for the gas entropy. It does leave out the thermal terms of the solids and of the vacancy. At 873 K the solids alone changed the window by 0.16 eV, so these terms can be as large as the suboxide shift.

For an ideal gas at pressure $p$, the potential per O atom is half that of the molecule:

$$m_T=\frac{kT}{2}\ln\frac{p}{1\ \text{bar}} .$$

At 873 K, a residual O2 pressure of $10^{-6}$ Torr gives $m_T=-0.77$ eV. The Hf edge at $-5.12$ eV would need about $10^{-56}$ Torr. That number is a measure of the potential and not an attainable gas pressure. Equilibrium with pumped O2 leaves the film in the upper part of the window. Contact with a material that binds oxygen strongly, such as hafnium metal, can bring it to the lower edge.

**How close this is to a real capacitor**

Take a film 10 nm thick with a polarization of 20 uC/cm2 in a field of 3 MV/cm, annealed at 873 K. These are rough typical values for ferroelectric hafnia. Your suboxide is less certain. Hafnium metal does dissolve a large amount of oxygen, so an oxygen-bearing competitor is realistic, but the depth of 0.150 eV is your choice. The 0.10 eV shift illustrates the formula and is not a prediction for hafnia.

The ferroelectric phase is not the most stable form of HfO2. If it lies $e$ higher in energy, $H_2$ becomes $H_2+e$, and the lower edge rises by $e/2$ against metal or by $e/(2-x)$ against the suboxide. For a rough $e=0.08$ eV per formula unit, these are 0.040 and 0.053 eV. The window then applies to a metastable film whose conversion to the stable form is blocked. For the energies that follow I take a volume of 0.034 nm$^3$ per formula unit. A surface energy of 1 J/m$^2$ on each face adds 0.042 eV per formula unit at 10 nm, or 0.021 eV at the Hf edge, if the surfaces of the competing phases are ignored. The work of the field on the polarization is 0.013 eV per formula unit, and the dielectric energy, with a relative permittivity of 30, is 0.0025 eV. Whatever their signs, these two terms together move the Hf edge by less than 0.01 eV; a fully unscreened depolarization field would add 0.016 eV per formula unit and bring the total to less than 0.02 eV. This concerns only the energy of the bulk oxide. The same field means 3 V across the film, or up to 6 eV for a doubly charged oxygen ion or vacancy that crosses it. That is comparable to the whole window, so where such defects are mobile the bias can matter far more than any shift estimated here.

The assumption most at risk in a device is equilibrium with Hf metal or its suboxide. With titanium nitride electrodes, for example, there need be no hafnium metal present, and the electrode and its own oxides may fix the oxygen potential somewhere inside the window. The vacancy energy then moves by the full distance from the edge, which can be far more than 0.1 eV. Slow diffusion may also keep the film from equilibrium altogether. Dopants add further oxides, and each one that can precipitate adds a condition like (3), with the dopant's own chemical potential in it.

The numerical output below lists the values used here.

## Numbers as computed

```
HfO2 formation enthalpy H2: -11.90 eV per formula unit
Window width without suboxide: 5.950 eV
Width for H2 = -11.85 and -11.95 eV: 5.925, 5.975 eV
Suboxide x: 0.50; chosen depth d: 0.150 eV per Hf
Tie-line energy at x: -2.975 eV per Hf
Suboxide enthalpy Hx: -3.125 eV per Hf
Suboxide enthalpy: -6.250 eV per Hf2O
Rise of lower edge d/(2-x): 0.100 eV
New lower edge: -5.850 eV; new width: 5.850 eV
Edge from mixture minimization: -5.850 eV
Hf potential at new edge: -0.200 eV
Depth that closes the window: 8.925 eV per Hf
Single random suboxides: 21 stable, 19 unstable
Largest edge error, 60 random cases: 2.3e-13 eV
Vacancy energy, O-rich (rough input): 6.40 eV
Vacancy energy at Hf edge: 0.45 eV
Vacancy energy at suboxide edge: 0.55 eV
Vacancy ratio, suboxide/Hf edge, anneal: 0.265
Vacancy site fraction at Hf edge, anneal: 2.52e-03
Temperatures of use and anneal: 358, 873 K
O2 rotation, vibration inputs: 1.44, 1560 cm^-1
Debye inputs Hf, HfO2: 200, 550 K
Window at use, 1 bar O2: 5.60 eV
Window at anneal, 1 bar O2: 5.12 eV
Loss of width at use: 0.35 eV
Loss of width at anneal: 0.83 eV
Anneal window, solids' heat left out: 4.96 eV
log10(p/Torr) at Hf edge, anneal: -56.3
Residual O2 pressure: 1e-06 Torr
O potential there, from 1 bar, anneal: -0.77 eV
Disorder adds to d at most: 0.052 eV per Hf
Disorder raises edge at most: 0.035 eV
Polymorph excess (rough): 0.08 eV per formula unit
Polymorph edge shift against Hf: 0.040 eV
Polymorph edge shift against suboxide: 0.053 eV
Film thickness: 10 nm; cell volume: 0.034 nm^3
Surface energy input: 1.0 J/m^2 on each face
Surface cost: 0.042 eV per formula unit
Surface shift of Hf edge: 0.021 eV
Polarization: 20 uC/cm2; field: 3 MV/cm
Relative permittivity: 30
Polarization work P*E: 0.0127 eV per formula unit
Dielectric energy: 0.0025 eV per formula unit
```
